# Pendant site on a chain: which way does the transmission move?

**Setting.** A one-subband semiconductor channel with a defect level beside it is modelled as a tight-binding chain with a pendant site. Neighbouring chain sites are coupled by $-t$, with $t>0$, and their on-site energy is 0. Chain site 0 has an extra energy $U$ and is coupled by a real $w\neq0$ to the pendant level $E_d$. Electrons are non-interacting and phase-coherent, and their energy $E$ lies inside the band.

The assumed starting values are $t=$ 100 meV, $E=$ −120 meV, $U=$ 80 meV, $w=$ 20 meV and $E_d=$ −125 meV. They give a transmission $T=$ 0.500.

**Question.** From this starting point, one parameter is changed at a time:

1. $E_d$ is raised by 2.5 meV.
2. $w$ is doubled.
3. $U$ is set to zero.
4. $U$ is reversed in sign.
5. $t$ is raised to 125 meV.

Does $T$ rise or fall, and by how much?

## The result to use

**Effective potential.** The pendant equation $(E-E_d)\psi_p=w\psi_0$ removes $\psi_p$ and leaves site 0 with the energy

$$V=U+\frac{w^2}{E-E_d}.$$

Write $E=-2t\cos k$ with $0<k<\pi$, and $v=2t\sin k=\sqrt{4t^2-E^2}$. The incoming wave is $e^{ikn}$, with reflection amplitude $r$ and transmission amplitude $\tau$. Continuity at site 0 gives $1+r=\tau$, and the equation of site 0 gives

$$\tau=\frac{iv}{iv-V}.$$

**Unitarity.** Two unit waves arriving in phase from both sides leave with amplitude $r+\tau$ on each side. Current conservation makes this a pure phase, $r+\tau=2\tau-1=e^{2i\delta}$. Hence $\tau=e^{i\delta}\cos\delta$, and comparison with the amplitude above gives

$$T=\cos^2\delta=\frac{v^2}{v^2+V^2},\qquad \tan\delta=-\frac{V}{v}.\tag{1}$$

**Splitting the phase.** Without the pendant site the phase is $\delta_d$, with $\tan\delta_d=-U/v$. This is the direct path. Put $\delta=\delta_d+\delta_r$ and define

$$q=\tan\delta_d=-\frac Uv,\qquad T_d=\cos^2\delta_d=\frac{v^2}{v^2+U^2},\qquad \Gamma=\frac{2w^2v}{v^2+U^2}.$$

The subtraction formula for the cotangent then gives $\cot\delta_r=-\epsilon$ with

$$\epsilon=\frac{2(E-E_0)}{\Gamma},\qquad E_0=E_d+\frac{q\Gamma}{2}.$$

Since $\cos\delta=\cos\delta_d\,\sin\delta_r\,(\cot\delta_r-\tan\delta_d)$ and $\sin^2\delta_r=1/(1+\epsilon^2)$,

$$\boxed{T=T_d\,\frac{(\epsilon+q)^2}{1+\epsilon^2},\qquad q^2=\frac{1-T_d}{T_d}}\tag{2}$$

Three consequences do most of the work below:

- **Zero.** The definitions give $\epsilon+q=2(E-E_d)/\Gamma$, so $T=0$ at $E_d=E$.
- **Peak.** For $U\neq0$, $T=1$ where $V=0$, which is at $E-E_d=-w^2/U$, or $\epsilon=1/q$.
- **Slope.** At fixed $q$ and $T_d$,

$$\frac{dT}{d\epsilon}=\frac{2T_d(\epsilon+q)(1-q\epsilon)}{(1+\epsilon^2)^2}.$$

For $U=0$ the direct path is open, $T_d=1$ and $q=0$, and (2) becomes the antiresonance $T=\epsilon^2/(1+\epsilon^2)$.

## First by reasoning

At the start $E-E_d=$ 5.00 meV is positive and $q$ is negative. The working point therefore lies on the side of the zero away from the peak, where the slope $dT/d\epsilon$ is positive.

**1. Raise $E_d$: $T$ falls.** The detuning $E-E_d$ is halved and stays positive. Neither $q$, $T_d$ nor $\Gamma$ depends on $E_d$, so the working point slides down towards the zero without reaching it.

**2. Double $w$: $T$ falls further than in change 1.** The width $\Gamma$ grows fourfold, while $q$ and $T_d$ stay put. In (2) the detuning enters through $(E-E_d)/\Gamma$. Doubling $w$ thus acts like dividing the detuning by four, whereas change 1 divides it by two.

**3. Remove $U$: $T$ rises.** At positive detuning, $U$ and $w^2/(E-E_d)$ have the same sign and add up in $V$. Removing one of them reduces $|V|$, and by (1) $T$ grows. It stays below 1 because the pendant term remains.

**4. Reverse $U$: $T$ rises to 1.** $T_d$ and $\Gamma$ contain $U^2$ and do not change, but $q$ changes sign. The line shape is mirrored about its zero, and the peak moves to the detuning $+w^2/|U|=$ 5.00 meV. That is the working point.

**5. Raise $t$: $T$ rises but stays below 1.** $V$ does not contain $t$, while $v$ grows. By (1) the same obstacle then reflects less. In the language of (2), $T_d$ moves towards 1 and $q$ towards 0.

## Then by calculation

Each row inserts the changed parameter into the definitions of $q$, $T_d$, $\Gamma$ and $\epsilon$, and then into (2). The last column is the difference from the starting value.

| Case | $q$ | $T_d$ | $\Gamma$ (meV) | $\epsilon$ | $T$ | Change in $T$ |
|---|---|---|---|---|---|---|
| Start | −0.500 | 0.800 | 4.00 | 3.00 | 0.500 | – |
| 1. $E_d$ raised | −0.500 | 0.800 | 4.00 | 1.75 | 0.308 | −0.192 |
| 2. $w$ doubled | −0.500 | 0.800 | 16.0 | 1.12 | 0.138 | −0.362 |
| 3. $U$ removed | 0 | 1 | 5.00 | 2.00 | 0.800 | 0.300 |
| 4. $U$ reversed | 0.500 | 0.800 | 4.00 | 2.00 | 1.00 | 0.500 |
| 5. $t$ raised | −0.365 | 0.883 | 3.22 | 3.47 | 0.653 | 0.153 |

All five signs agree with the reasoning, and change 2 lowers $T$ more than change 1.

As a worked line, take change 2. The new width is 16.0 meV, so $\epsilon+q=2(E-E_d)/\Gamma=$ 0.625. With $\epsilon=$ 1.12 and $T_d=$ 0.800, equation (2) gives $T=$ 0.138.

## Same change, opposite sign

Does removing $U$ raise $T$ at every position of the pendant level? Put the level at $E_d=E+w^2/U=$ −115 meV, with all other starting values kept. The detuning is now negative, $U$ and the pendant term cancel, and $T=1$.

Removing $U$ destroys this cancellation. What remains is $V=-U$, so (1) gives

$$T=\frac{v^2}{v^2+U^2},$$

which is the old $T_d$, here 0.800. The transmission changes by −0.200, whereas in change 3 it changed by 0.300. The sign of the response to removing $U$ therefore depends on the position of the pendant level.

## When sweeping $E$ instead

The line shape above is traced by moving $E_d$ at fixed $E$, so $v$, $q$, $T_d$ and $\Gamma$ are constants of the sweep. If $E$ is swept instead, $v=\sqrt{4t^2-E^2}$ changes along the way. Equation (2) then still holds at each energy in the band, with $q$, $T_d$, $\Gamma$ and $E_0$ evaluated at that energy.